# Time-dependent Gutzwiller dynamics at half filling

**Conventions.** The Hubbard model on a bipartite lattice with $N$ sites is written in the particle-hole symmetric form

$$H=-J\sum_{\langle ij\rangle\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.}\right)+\frac U2\sum_i(n_i-1)^2,\qquad J>0,\ U\ge 0 .$$

At half filling the second term has the same expectation value as $U\sum_i n_{i\uparrow}n_{i\downarrow}$. The state is paramagnetic and translation invariant. The energy per site of the uncorrelated half-filled Fermi sea, summed over both spins, is $-|\varepsilon_0|$, and $U_c\equiv 8|\varepsilon_0|$. The double occupancy per site is $d=\langle n_{i\uparrow}n_{i\downarrow}\rangle$. Expectation values are taken in the limit of infinite coordination; their use on a lattice of finite coordination is the Gutzwiller approximation. Time is $t$, a dot means $d/dt$, and $K(m)=\int_0^{\pi/2}d\varphi\,(1-m\sin^2\varphi)^{-1/2}$.

## Problem 1. The pseudospin

The variational state is $\prod_i P_i(t)|\Phi(t)\rangle$, with $|\Phi\rangle$ a Slater determinant that starts as the Fermi sea, and $P_i=\sum_\Gamma\lambda_\Gamma|\Gamma\rangle\langle\Gamma|$ acting on the local states $\Gamma=0,\uparrow,\downarrow,2$. Set $\lambda_0=\lambda_2=\sqrt2\,a$ and $\lambda_\uparrow=\lambda_\downarrow=\sqrt2\,b$. Find the energy per site and the equations of motion.

**Solution.** In the Fermi sea each local state has probability $1/4$, so normalisation requires

$$\langle P_i^\dagger P_i\rangle=\tfrac14\sum_\Gamma|\lambda_\Gamma|^2=|a|^2+|b|^2=1 .$$

The second Gutzwiller constraint, $\langle P_i^\dagger P_i n_{i\sigma}\rangle=\frac12$, then holds as well. At infinite coordination a hopping term keeps a single line between its two sites. The dressed operator $P_i^\dagger c^\dagger_{i\sigma}P_i$ therefore acts as $R\,c^\dagger_{i\sigma}$, where

$$R=\frac{\langle P_i^\dagger c^\dagger_{i\sigma}P_i\,c_{i\sigma}\rangle}{\langle c^\dagger_{i\sigma}c_{i\sigma}\rangle}
=\frac{\frac14(2b^*a+2a^*b)}{\frac12}=2\,\mathrm{Re}(a^*b).$$

Collect the amplitudes in $\psi=(a,b)^T$ and define the unit vector $\mathbf s=\psi^\dagger\boldsymbol\sigma\psi$ with the Pauli matrices. Then $R=s_x$, and the hopping energy is $-s_x^2|\varepsilon_0|$. The doubly occupied state has probability $|a|^2/2$, so

$$d=\frac{1+s_z}{4},\qquad
E=-\frac{U_c}{8}s_x^2+\frac U4(1+s_z).$$

The Dirac-Frenkel principle makes the action of $\langle i\hbar\,\partial_t-H\rangle$ stationary. The determinant evolves under the hopping Hamiltonian multiplied by $s_x^2$. The Fermi sea is an eigenstate of it and acquires a phase. The local part of the Lagrangian per site is $i\hbar\,\psi^\dagger\dot\psi-E$, which gives

$$i\hbar\dot\psi=(\mathbf g\cdot\boldsymbol\sigma)\psi,\qquad \mathbf g=\nabla_{\mathbf s}E=\left(-\tfrac{U_c}{4}s_x,\,0,\,\tfrac U4\right).$$

The symmetry of $E$ under exchange of empty and doubly occupied states preserves $\lambda_0=\lambda_2$. From $\hbar\dot{\mathbf s}=2\,\mathbf g\times\mathbf s$ follow

$$\hbar\dot s_x=-\frac U2s_y,\qquad
\hbar\dot s_y=\frac{s_x}{2}(U+U_cs_z),\qquad
\hbar\dot s_z=-\frac{U_c}{2}s_xs_y .$$

For constant $U$ and $U_c$ they conserve both $\mathbf s^2$ and $E$.

## Problem 2. The Brinkman-Rice ground state

Minimise $E$ on the unit sphere.

**Solution.** At fixed $s_z$ the energy is lowest for the largest $s_x^2$, hence for $s_y=0$ and $s_x^2=1-s_z^2$:

$$E=-\frac{U_c}{8}(1-s_z^2)+\frac U4(1+s_z)=\frac{1+s_z}{8}\left[2U-U_c(1-s_z)\right].$$

For $U<U_c$ the derivative vanishes at $s_z=-U/U_c$. The second derivative, $U_c/4$, is positive, so this is the minimum:

$$d=\frac14\left(1-\frac U{U_c}\right),\qquad s_x^2=1-\frac{U^2}{U_c^2}\qquad\text{(metal)}.$$

For $U\ge U_c$ the square bracket is not negative, because $1-s_z\le2$. The minimum is $E=0$ at $\mathbf s=(0,0,-1)$, where $d=0$ and the hopping factor $s_x^2$ vanishes: the insulator. In the metal take $s_x>0$; the sign can be changed by a gauge choice $b\to-b$.

## Problem 3. Small oscillations

Find the frequency of small oscillations about each ground state, and the frequency at which $d$ oscillates.

**Solution.** *Metal.* Write $s_x=s_0+\delta s_x$ with $s_0=\sqrt{1-(U/U_c)^2}$, and $s_z=-U/U_c+\delta s_z$. Since $U+U_cs_z$ vanishes in the ground state, the first-order equations for $s_y$ and $s_z$ are

$$\hbar\dot s_y=\frac{U_cs_0}{2}\delta s_z,\qquad
\hbar\,\delta\dot s_z=-\frac{U_cs_0}{2}s_y .$$

They describe a harmonic oscillation with

$$\boxed{\hbar\omega=\frac{U_c}{2}\sqrt{1-\left(\frac U{U_c}\right)^2}}\qquad(U<U_c).$$

The double occupancy changes by $\delta d=\delta s_z/4$, thus at the frequency $\omega$. Its oscillation is accompanied by one of the hopping amplitude $s_x$: this is the amplitude mode.

*Insulator.* About $\mathbf s=(0,0,-1)$ the first-order equations are

$$\hbar\dot s_x=-\frac U2s_y,\qquad \hbar\dot s_y=\frac{U-U_c}{2}s_x,$$

and therefore

$$\boxed{\hbar\omega=\frac U2\sqrt{1-\frac{U_c}{U}}}\qquad(U>U_c).$$

Here $s_z$ has no first-order part. To second order $1+s_z=(s_x^2+s_y^2)/2$. With $s_x=A\cos\omega t$ the first equation gives $s_y=A(2\hbar\omega/U)\sin\omega t$, so

$$d=\frac{A^2}{8}\left[1-\frac{U_c}{U}\sin^2\omega t\right].$$

The double occupancy of the insulator oscillates at $2\omega$, with $2\hbar\omega=U\sqrt{1-U_c/U}$. Both mode frequencies vanish as $U\to U_c$.

## Problem 4. Turning points after a quench

The system is in the metallic ground state for $U_i<U_c$. At $t=0$ the interaction is switched suddenly to $U_f>U_i$. Reduce the motion to one variable and find the critical $U_f$.

**Solution.** Let $u_i=U_i/U_c$, $u=U_f/U_c$, $\tau=U_ct/\hbar$ and $x=s_x$. The initial vector has $s_z=-u_i$, $s_y=0$ and $x=x_0=\sqrt{1-u_i^2}$. The conserved energy after the quench, $E=eU_c$, is fixed by

$$8e=-(1-u_i^2)+2u(1-u_i)=(1-u_i)(2u-1-u_i).$$

Energy conservation yields $1+s_z=(x^2+8e)/(2u)$. With $s_y^2=1-s_z^2-x^2$ and $dx/d\tau=-us_y/2$,

$$\left(\frac{dx}{d\tau}\right)^2=\frac1{16}\left[4u(x^2+8e)-(x^2+8e)^2-4u^2x^2\right].$$

The initial point is a turning point, so $x_0^2$ is one root in $x^2$. Division by the corresponding factor gives the other:

$$\left(\frac{dx}{d\tau}\right)^2=\frac1{16}(x_0^2-x^2)(x^2-x_1^2),\qquad x_1^2=1-(2u-u_i)^2 .$$

If $2u-u_i<1$, then $x_1^2>0$ and $x$ moves between $x_0$ and $x_1$ without changing sign. If $2u-u_i>1$, then $x_1^2<0$ and $x$ moves between $x_0$ and $-x_0$. The two kinds of motion are separated by

$$\boxed{U_f^{c}=\frac{U_c+U_i}{2}} .$$

This value lies below $U_c$. There $e=0$, which is the energy of the insulating point $\mathbf s=(0,0,-1)$.

The smallest double occupancy follows from $d=(x^2+8e)/(8u)$, taken at $x=x_1$ in the first case and at $x=0$ in the second:

$$d_{\min}=\frac{U_f^c-U_f}{2U_c}\quad(U_f<U_f^c),\qquad
d_{\min}=\frac{(1-u_i)(U_f-U_f^c)}{4U_f}\quad(U_f>U_f^c).$$

Both expressions vanish at the critical quench.

## Problem 5. The period and its divergence

Find the period $T$ of $d(t)$ and its leading behaviour near $U_f^c$.

**Solution.** *Below the critical value.* One period is a passage from $x_0$ to $x_1$ and back:

$$\frac{U_cT}{\hbar}=8\int_{x_1}^{x_0}\frac{dx}{\sqrt{(x_0^2-x^2)(x^2-x_1^2)}} .$$

The substitution $x^2=x_0^2-(x_0^2-x_1^2)\sin^2\varphi$ turns the integral into $K(m)/x_0$, so

$$T=\frac{8\hbar}{U_cx_0}K(m),\qquad m=1-\frac{x_1^2}{x_0^2}=\frac{4u(u-u_i)}{1-u_i^2}<1 .$$

For $U_f\to U_i$ one has $m\to0$ and $K\to\pi/2$. Then $T\to4\pi\hbar/(U_cx_0)$, which is $2\pi/\omega$ for the metallic mode of Problem 3.

*Above the critical value.* Since $d$ depends on $x^2$, its period is the time from $x_0$ to $-x_0$. With $x=x_0\cos\varphi$ and $x_0^2-x_1^2=mx_0^2$,

$$T=\frac{8\hbar}{U_c}\int_0^{x_0}\frac{dx}{\sqrt{(x_0^2-x^2)(x^2-x_1^2)}}
=\frac{8\hbar}{U_cx_0\sqrt m}\,K\!\left(\frac1m\right),\qquad m>1 .$$

*Near the critical value.* Factorising $x_1^2$ gives $x_1^2=(1-2u+u_i)(1+2u-u_i)$, whose leading term is $4(U_f^c-U_f)/U_c$. The complementary parameter of $K$ on either side thus tends to $4|U_f-U_f^c|/(U_cx_0^2)$. From $K(m)\to\frac12\ln[16/(1-m)]$ for $m\to1^-$,

$$\boxed{T\simeq\frac{4\hbar}{U_cx_0}\ln\frac{4x_0^2\,U_c}{|U_f-U_f^c|}},\qquad x_0=\sqrt{1-\left(\frac{U_i}{U_c}\right)^2}.$$

*At the critical value.* With $x_1=0$ the equation of motion is solved by

$$s_x(t)=\frac{x_0}{\cosh(x_0U_ct/4\hbar)},\qquad d(t)=\frac{U_c}{8U_f^c}\,s_x^2(t).$$

The motion takes an infinite time to reach the insulating point. This is the dynamical transition of the Gutzwiller state.

## Problem 6. Response to modulation

From $t=0$ on, interaction and hopping are modulated as $U[1+\eta_U\cos\Omega t]$ and $J[1+\eta_J\cos\Omega t]$. The system starts in its ground state for the unmodulated parameters. Find $\delta d(t)$ to first order in $\eta_U$ and $\eta_J$.

**Solution.** *Metal.* Since $|\varepsilon_0|$ is proportional to $J$, $U_c$ is modulated by the relative amount $\eta_J\cos\Omega t$. With $s_z=-U/U_c$ in the ground state, the first-order equation for $s_y$ acquires a source:

$$\hbar\dot s_y=\frac{s_0}{2}\left[U_c\,\delta s_z+U\eta\cos\Omega t\right],\qquad \eta\equiv\eta_U-\eta_J .$$

The equation for $\delta s_z$ keeps its form because $s_y$ is itself of first order. Elimination of $s_y$ gives

$$\delta\ddot s_z+\omega^2\delta s_z=-\omega^2\frac U{U_c}\eta\cos\Omega t .$$

The solution with $\delta s_z=\delta\dot s_z=0$ at $t=0$ is, for $\Omega\ne\omega$,

$$\delta d(t)=-\frac{\eta U}{4U_c}\,\frac{\omega^2}{\omega^2-\Omega^2}\left(\cos\Omega t-\cos\omega t\right).$$

In the limit $\Omega\to\omega$ it becomes

$$\delta d(t)=-\frac{\eta U}{8U_c}\,\omega t\,\sin\omega t .$$

The response grows linearly in time at the amplitude-mode frequency. Equal relative modulation of $U$ and $J$ gives no first-order signal.

*Insulator.* At $\mathbf s=(0,0,-1)$ the right-hand sides of all three equations of motion vanish for any $U(t)$ and $J(t)$. The Gutzwiller insulator keeps $d=0$ under this drive.

## Problem 7. Modulation spectroscopy in a cubic lattice

A model optical lattice is simple cubic, with nearest-neighbour hopping, and half filled with spin-1/2 fermions. The assumed hopping frequency is $J/h=$ 200 Hz. Find $U_c/J$. Then find:

1. the resonance and its signal for $U/J=$ 10 when the interaction alone is modulated with $\eta_U=$ 0.01;
2. the value of $U/J$ if a metallic resonance is read at 1300 Hz;
3. the frequency of $d$ in small free oscillations about the insulating ground state at $U/J=$ 20;
4. the periods of $d$ after quenches from $U_i/J=$ 4.

**Solution.** *Critical interaction.* The band energy is $-2JX$ with $X=\cos k_x+\cos k_y+\cos k_z$, where the wave vector is in units of the inverse lattice spacing. The band is symmetric about zero, so filling its lower half with both spins gives $|\varepsilon_0|=2JW$ with $W=\langle|X|\rangle$, the average over the Brillouin zone.

Let $y=\cos k_x+\cos k_y$. For $0\le y\le2$ the average of $|y+\cos k_z|$ over $k_z$ is

$$G(y)=\frac2\pi\left(y\arcsin y+\sqrt{1-y^2}\right)\ \ (y\le1),\qquad G(y)=y\ \ (y\ge1).$$

The density of $y$ is the convolution of two densities $1/(\pi\sqrt{1-v^2})$:

$$\rho(y)=\frac1{\pi^2}\int_{y-1}^{1}\frac{dv}{\sqrt{(1-v^2)\left[1-(y-v)^2\right]}}=\frac1{\pi^2}K\!\left(1-\frac{y^2}4\right),$$

by the standard elliptic integral between the two middle roots of a quartic. Both $\rho$ and the average over $k_z$ are even in $y$, hence

$$W=\frac2{\pi^2}\int_0^2K\!\left(1-\frac{y^2}4\right)G(y)\,dy=1.002,\qquad \frac{U_c}{J}=16W=16.04.$$

*1. Metallic resonance.* The chosen $U$ lies below $U_c$. The ground state has $d=$ 0.0941, and the resonance is at

$$\frac{\omega}{2\pi}=\frac{U_c}{2h}\sqrt{1-\left(\frac U{U_c}\right)^2}=1250\ \text{Hz}.$$

After 4 resonant drive cycles the envelope $\eta_UU\omega t/(8U_c)$ of the first-order signal is 0.0196, which is less than a quarter of the ground-state $d$.

*2. Reading the interaction from a line.* Solving the metallic formula for $U$ with the read frequency $f$ gives

$$\frac UJ=\frac{U_c}{J}\sqrt{1-\left(\frac{2hf}{U_c}\right)^2}=9.39.$$

*3. Insulator.* The chosen $U$ lies above $U_c$. For small free oscillations about the insulating ground state, the double occupancy has the frequency $2\omega/2\pi=(U/h)\sqrt{1-U_c/U}=$ 1780 Hz. By Problem 6 the drive does not start this oscillation from the ground state; it requires a nonzero initial $s_x$ or $s_y$.

*4. Quenches.* The critical quench is at $U_f^c/J=$ 10.02. The formulas of Problems 4 and 5 give:

| $U_f/J$ | Side of the transition | $T$ (ms) | $d_{\min}$ |
|---|---|---|---|
| 8 | below | 0.771 | 0.0630 |
| 9.5 | below | 1.00 | 0.0162 |
| 10.5 | above | 0.966 | 0.00859 |
| 12 | above | 0.644 | 0.0310 |

On each side the row nearer to $U_f^c$ has the longer period and the smaller minimum of $d$. All frequencies and periods are those of the model with the assumed hopping. At fixed ratios $U/J$ the frequencies scale as $J/h$ and the periods as $h/J$.